# Relativistic Néel-Order Dynamics and Lorentz Contraction of an Antiferromagnetic Domain Wall

## A special case: two moments and nothing but exchange

Let two magnetic moments of equal size have directions $\mathbf m_1,\mathbf m_2$ (unit vectors). Each feels an exchange field of strength $B_E$ opposed to the other: $\mathbf B_1=-B_E\mathbf m_2$, $\mathbf B_2=-B_E\mathbf m_1$. With $\gamma>0$, $\dot{\mathbf m}_i=-\gamma\,\mathbf m_i\times\mathbf B_i$, so

$$\dot{\mathbf m}_1=\gamma B_E\,\mathbf m_1\times\mathbf m_2,\qquad \dot{\mathbf m}_2=-\gamma B_E\,\mathbf m_1\times\mathbf m_2 .$$

Define the staggered order and the canting,

$$\mathbf n=\tfrac12(\mathbf m_1-\mathbf m_2),\qquad \mathbf m=\tfrac12(\mathbf m_1+\mathbf m_2).$$

Since $\mathbf m_1\times\mathbf m_2=(\mathbf m+\mathbf n)\times(\mathbf m-\mathbf n)=2\,\mathbf n\times\mathbf m$,

$$\dot{\mathbf m}=0,\qquad \dot{\mathbf n}=2\gamma B_E\,\mathbf n\times\mathbf m .$$

The order $\mathbf n$ rotates steadily at the rate $2\gamma B_E|\mathbf m|$. Canting plays the part of angular momentum, and a weak torque changes $\mathbf m$, hence the rate of rotation. The order therefore has inertia, although each moment obeys a first-order equation. Adding spatial variation turns this rotor into a wave equation.

## Setting and assumptions

Atomic planes at spacing $d$ along $x$ belong alternately to sublattices 1 and 2, and the texture varies along $x$ only. Each moment has magnitude $\mu$ and obeys

$$\dot{\mathbf m}_i=-\gamma\,\mathbf m_i\times\mathbf B_i+\alpha\,\mathbf m_i\times\dot{\mathbf m}_i ,\tag{1}$$

with Gilbert damping $\alpha$. Each neighbouring plane supplies half of the exchange field. Both sublattices are interpolated by smooth functions, evaluated at the same $x$. The neighbour sum is then $\mathbf m_2(x+d)+\mathbf m_2(x-d)=2\mathbf m_2+d^2\mathbf m_2''+\dots$; the first derivatives cancel. Thus

$$\mathbf B_1=-B_E\mathbf m_2-\tfrac12B_Ed^2\mathbf m_2''+B_K m_{1z}\hat{\mathbf z}+B_s\hat{\mathbf z},$$
$$\mathbf B_2=-B_E\mathbf m_1-\tfrac12B_Ed^2\mathbf m_1''+B_K m_{2z}\hat{\mathbf z}-B_s\hat{\mathbf z}.$$

Here $B_K$ is an easy-axis anisotropy field and $B_s$ a staggered (Néel) field, which a current can produce in suitable crystals.

The assumptions are expressed by one small number $\epsilon$: $d\,\partial_x$, $\partial_t/(\gamma B_E)$ and $\alpha$ are of order $\epsilon$, while $B_K/B_E$ and $B_s/B_E$ are of order $\epsilon^2$. There is no uniform field and no Dzyaloshinskii interaction. Exchange between planes of the same sublattice is left out. If it is equal for both sublattices, it changes the stiffness, and with it the values of $c$, the rest width and the rest energy found below, but not the form of the wave equation. If it is unequal, as can happen in an altermagnet for some directions of $x$, an extra curvature term, not treated here, enters.

Unit length of $\mathbf m_1$ and $\mathbf m_2$ gives $\mathbf m\cdot\mathbf n=0$ and $n^2=1-m^2$.

## Eliminating the canting

**Lemma 1.** Up to relative corrections of order $\epsilon^2$,

$$\mathbf m=\frac{\dot{\mathbf n}\times\mathbf n}{2\gamma B_E}.\tag{2}$$

*Proof.* Take half the difference of equations (1). The uniform exchange gives $2\gamma B_E\,\mathbf n\times\mathbf m$, as above, which is of order $\epsilon$ in units of $\gamma B_E$. The other terms are:

- curvature: $\tfrac12\gamma B_Ed^2(\mathbf n\times\mathbf m''-\mathbf m\times\mathbf n'')$;
- anisotropy: $-\gamma B_K(m_z\mathbf n+n_z\mathbf m)\times\hat{\mathbf z}$;
- staggered field: $-\gamma B_s\,\mathbf m\times\hat{\mathbf z}$;
- damping: $\alpha(\mathbf m\times\dot{\mathbf n}+\mathbf n\times\dot{\mathbf m})$.

Each carries one factor of $\mathbf m$ and a further $\epsilon^2$, so each is of order $\epsilon^3$. Hence $\dot{\mathbf n}=2\gamma B_E\,\mathbf n\times\mathbf m$ at leading order. Cross with $\mathbf n$ from the left:

$$\mathbf n\times\dot{\mathbf n}=2\gamma B_E[\mathbf n(\mathbf n\cdot\mathbf m)-\mathbf m\,n^2]=-2\gamma B_E\mathbf m,$$

using $\mathbf n\cdot\mathbf m=0$ and $n^2=1+O(\epsilon^2)$. This is (2). ∎

**Theorem 1.** At leading order in $\epsilon$,

$$\mathbf n\times\left[\ddot{\mathbf n}-c^2\mathbf n''-\omega_0^2n_z\hat{\mathbf z}-2\gamma^2B_EB_s\hat{\mathbf z}+\Gamma\dot{\mathbf n}\right]=0,\tag{3}$$

$$c=\gamma B_Ed,\qquad \omega_0^2=2\gamma^2B_EB_K,\qquad \Gamma=2\alpha\gamma B_E .$$

*Proof.* Take half the sum of equations (1). Uniform exchange cancels. For the curvature,

$$\mathbf m_1\times\mathbf m_2''+\mathbf m_2\times\mathbf m_1''=2\,\mathbf m\times\mathbf m''-2\,\mathbf n\times\mathbf n'' ,$$

and multiplying by $-\tfrac12\gamma\cdot(-\tfrac12B_Ed^2)$ leaves $-\tfrac12\gamma B_Ed^2\,\mathbf n\times\mathbf n''$ at leading order. The anisotropy gives $-\gamma B_K(n_z\mathbf n+m_z\mathbf m)\times\hat{\mathbf z}$, the staggered field $-\gamma B_s\,\mathbf n\times\hat{\mathbf z}$, and damping $\alpha(\mathbf n\times\dot{\mathbf n}+\mathbf m\times\dot{\mathbf m})$. Terms with two factors of $\mathbf m$ are smaller by $\epsilon^2$ and are dropped:

$$\dot{\mathbf m}=-\gamma\,\mathbf n\times\left[\tfrac12B_Ed^2\mathbf n''+B_Kn_z\hat{\mathbf z}+B_s\hat{\mathbf z}\right]+\alpha\,\mathbf n\times\dot{\mathbf n}.$$

Differentiating (2), with $\dot{\mathbf n}\times\dot{\mathbf n}=0$, gives $\dot{\mathbf m}=-\mathbf n\times\ddot{\mathbf n}/(2\gamma B_E)$. Insert this and multiply by $-2\gamma B_E$; collecting terms on one side gives (3). ∎

**Remark (spin waves).** Put $B_s=\alpha=0$ and $\mathbf n=\hat{\mathbf z}+\boldsymbol\eta$ with small transverse $\boldsymbol\eta$. The transverse part of (3) is $\ddot{\boldsymbol\eta}-c^2\boldsymbol\eta''+\omega_0^2\boldsymbol\eta=0$, so $\omega^2=\omega_0^2+c^2k^2$. The group speed $d\omega/dk=c^2k/\omega$ stays below $c$ and approaches it for $ck\gg\omega_0$. Thus $c$ is the limiting spin-wave speed of this equation, unrelated to the speed of light.

## The moving wall

Let $\mathbf n=(\sin\theta,0,\cos\theta)$. The bracket in (3) then lies in the $xz$ plane, and only its component along $\hat{\mathbf e}_\theta=(\cos\theta,0,-\sin\theta)$ must vanish. Since $\hat{\mathbf z}\cdot\hat{\mathbf e}_\theta=-\sin\theta$,

$$\ddot\theta-c^2\theta''+\omega_0^2\sin\theta\cos\theta+2\gamma^2B_EB_s\sin\theta+\Gamma\dot\theta=0.\tag{4}$$

**Lemma 2.** For $B_s=\alpha=0$, equation (4) keeps its form under $X=g(x-vt)$, $T=g(t-vx/c^2)$, with $g=1/\sqrt{1-v^2/c^2}$ and $|v|<c$.

*Proof.* The chain rule gives $\partial_t=g(\partial_T-v\partial_X)$ and $\partial_x=g(\partial_X-(v/c^2)\partial_T)$. In $\partial_t^2-c^2\partial_x^2$ the mixed terms $\mp2g^2v\,\partial_X\partial_T$ cancel, leaving $g^2(1-v^2/c^2)(\partial_T^2-c^2\partial_X^2)=\partial_T^2-c^2\partial_X^2$. The remaining term has no derivatives. ∎

Every static solution $\theta(x)$ therefore yields a moving one, $\theta(g(x-vt))$, shortened by $1/g$. Damping and drive break this symmetry, yet the contracted wall survives them.

**Theorem 2.** For $\alpha,B_s>0$, equation (4) has the solution

$$\theta=2\arctan e^{(x-vt)/\Delta},\qquad \Delta=\Delta_0\sqrt{1-v^2/c^2},\qquad \Delta_0=d\sqrt{\frac{B_E}{2B_K}},\tag{5}$$

$$v=\frac{u}{\sqrt{1+u^2/c^2}},\qquad u=\frac{\gamma B_s\Delta_0}{\alpha}.\tag{6}$$

*Proof.* With $q=e^{(x-vt)/\Delta}=\tan(\theta/2)$, differentiation gives $\theta'=2q/[\Delta(1+q^2)]=\sin\theta/\Delta$. Hence

$$\theta''=\frac{\sin\theta\cos\theta}{\Delta^2},\qquad \dot\theta=-\frac{v\sin\theta}{\Delta},\qquad \ddot\theta=\frac{v^2\sin\theta\cos\theta}{\Delta^2}.$$

Equation (4) becomes

$$\sin\theta\cos\theta\left[\frac{v^2-c^2}{\Delta^2}+\omega_0^2\right]+\sin\theta\left[2\gamma^2B_EB_s-\frac{\Gamma v}{\Delta}\right]=0 .$$

The two functions of $\theta$ are independent, so both brackets vanish. The first gives $\Delta=(c/\omega_0)\sqrt{1-v^2/c^2}$, with $c/\omega_0=d\sqrt{B_E/2B_K}$. The second gives $v=\gamma B_s\Delta/\alpha=u\sqrt{1-v^2/c^2}$. Squaring, $v^2(1+u^2/c^2)=u^2$, which is (6). ∎

The domain on the left has $\mathbf n=+\hat{\mathbf z}$, which $B_s>0$ favours, and it grows. For $u\ll c$ the speed is proportional to the field. For $u\gg c$ equation (4) makes it saturate at $c$, while the width falls as $\Delta\approx\alpha B_Ed/B_s$. For a real chain of moments the width law holds only while the wall meets the continuum condition given below; beyond it the wall radiates spin waves and stays wider than predicted, although its speed can remain close to $c$.

From (2), $|\mathbf m|=|\dot\theta|/(2\gamma B_E)$. Its peak, at $\sin\theta=1$, is

$$m_{\max}=\frac{v}{2\gamma B_E\Delta}=\frac{B_s}{2\alpha B_E}.\tag{7}$$

## Energy, momentum and the limit on the drive

**Proposition 1.** Without the energy in the field $B_s$, the wall energy per atomic chain is $E=E_0/\sqrt{1-v^2/c^2}$, with $E_0=\mu\sqrt{2B_EB_K}$.

*Proof.* Assign half of each bond to each end. The exchange energy per site is $\tfrac14\mu B_E\,\mathbf m_1\cdot(2\mathbf m_2+d^2\mathbf m_2'')$. Here $\mathbf m_1\cdot\mathbf m_2=m^2-n^2=2m^2-1$, and $\mathbf m_1\cdot\mathbf m_2''\approx-\mathbf n\cdot\mathbf n''=\mathbf n'^2$, because $\mathbf n\cdot\mathbf n'=0$ at leading order. Anisotropy adds $\tfrac12\mu B_K\sin^2\theta$, apart from a constant. With $m^2=\dot{\mathbf n}^2/(4\gamma^2B_E^2)$ and $1/d$ sites per length,

$$E=\frac{\mu}{4\gamma^2B_Ed}\int\left[\dot\theta^2+c^2\theta'^2+\omega_0^2\sin^2\theta\right]dx .$$

For the wall, $\int\sin^2\theta\,dx=\int\operatorname{sech}^2(x/\Delta)\,dx=2\Delta$ and $\omega_0^2=(c^2-v^2)/\Delta^2$. The integral is $2\Delta(v^2+c^2+c^2-v^2)/\Delta^2=4c^2/\Delta$, so $E=\mu B_Ed/\Delta$. Inserting $\Delta$ from (5) gives the claim. ∎

**Proposition 2.** For any planar wall joining $\theta=0$ to $\theta=\pi$, the quantity $P=-\int\dot\theta\theta'dx$ obeys $\dot P=4\gamma^2B_EB_s-\Gamma P$.

*Proof.* $\dot P=-\int(\ddot\theta\theta'+\dot\theta\dot\theta')dx$. The second term is the derivative of $\dot\theta^2/2$ and integrates to zero. Replace $\ddot\theta$ using (4). The terms with $c^2$ and $\omega_0^2$ are derivatives of $\theta'^2/2$ and $\sin^2\theta/2$, which vanish at both ends. The drive gives $2\gamma^2B_EB_s\int_0^\pi\sin\theta\,d\theta=4\gamma^2B_EB_s$, and damping gives $\Gamma\int\dot\theta\theta'dx=-\Gamma P$. ∎

A wall starting from rest thus has $P=(2\gamma B_s/\alpha)(1-e^{-\Gamma t})$. The law assumes no particular profile, so it fixes $P$ during the start, but not speed and width separately.

**Proposition 3.** The domain ahead of the wall is linearly stable for $B_s<B_K$ and unstable for $B_s>B_K$. Therefore the stable range has

$$\frac uc=\frac{B_s}{B_K}\,\frac1\alpha\sqrt{\frac{B_K}{2B_E}}<\frac1\alpha\sqrt{\frac{B_K}{2B_E}} .\tag{8}$$

*Proof.* Put $\theta=\pi+\eta$ in (4). Since $\sin\theta\cos\theta\approx\eta$ and $\sin\theta\approx-\eta$,

$$\ddot\eta+\Gamma\dot\eta-c^2\eta''+2\gamma^2B_E(B_K-B_s)\eta=0 .$$

The uniform mode grows if the last coefficient is negative. If it is positive, every mode decays. Rotation symmetry about $z$ gives the same equation for the other transverse direction. Equation (8) follows from (6) and $c=\gamma B_Ed$. ∎

In this model strong contraction thus needs low damping as well as a strong drive: if $\alpha$ is much larger than $\sqrt{B_K/2B_E}$, the domain ahead becomes unstable before $v$ approaches $c$.

## Where the continuum result fails

Near $v=c$, the terms $\ddot\theta$ and $c^2\theta''$ nearly cancel, leaving a fraction $1-v^2/c^2$. The next lattice term, of order $c^2d^2\theta''''$, is smaller than $c^2\theta''$ by about $(d/\Delta)^2$. The condition is therefore

$$\frac{(d/\Delta)^2}{1-v^2/c^2}\ll1,$$

which is stricter than $d\ll\Delta$.

The separate spin equations (1) were solved numerically for a chain with $B_K/B_E=0.00125$, $\alpha=0.01$ and $\Delta_0=20d$, starting from a static wall. At $B_s=0.6B_K$ the wall reached $v/c=0.830$, against 0.832 from (6). Its width fell to 0.553 of the rest width; the contraction factor for the measured speed is 0.558, a difference of 0.8% relative to that factor. The width here is half the sum of $1-m_{iz}^2$ over the sites, times $d$; read from the slope at the wall centre instead, the difference is about 1.2%. The energy ratio was 1.804, against 1.803. The numerical output also gives two weaker drives, the early momentum, the spin-wave spectrum and the instability of Proposition 3.

## Worked example

Take $B_E=1000$ T, $B_K=50$ mT, $d=0.17$ nm, $\alpha=0.002$ and $\mu$ equal to 4 Bohr magnetons. Then

$$c=(1.761\times10^{11})(1000)(0.17\times10^{-9})\ \text{m/s}=29.9\ \text{km/s},$$
$$\Delta_0=0.17\sqrt{1000/0.100}\ \text{nm}=17.0\ \text{nm}.$$

For $B_s=20$ mT,

$$u=\frac{(1.761\times10^{11})(0.020)(17.0\times10^{-9})}{0.002}\ \text{m/s}=29.9\ \text{km/s}.$$

Here $u=c$, so $v=c/\sqrt2=21.2$ km/s and $\Delta=17.0/\sqrt2=12.0$ nm. The peak canting is $0.020/(2\times0.002\times1000)=0.005$, which is small as required. The energy per chain rises from 2.3 to 3.3 meV, and $1/\Gamma=1.4$ ps.

With the other parameters fixed, doubling $B_s$ to 40 mT raises the speed by only about 26%, to 26.8 km/s, while the width shrinks to 7.6 nm. The added drive goes largely into contraction. Stability limits $u/c$ to below 2.5.

## Comparison with a real material

These inputs are rough values in the regime of Mn2Au, a metal whose crystal symmetry allows a current-induced Néel field. The alternating-plane chain replaces its actual plane sequence, and the uniaxial in-plane anisotropy is assumed to come from strain. The damping is uncertain, and $u$ varies as $1/\alpha$: at $\alpha=0.01$, with $B_s=20$ mT and all else fixed, $u/c=0.2$ and $v$ is only about 5.9 km/s. Real samples also have defects that pin walls, which the model omits.

Temperature breaks the assumption of fully ordered moments. In classical mean-field theory these inputs give an ordering temperature of about 900 K, lower than that of Mn2Au (above 1000 K), and an ordered fraction of 0.87 at 300 K. In this estimate the exchange field, and with it $c$, falls by the same factor, to about 26 km/s, and the rest width grows by about 7%, because anisotropy weakens more than exchange stiffness. These figures describe the classical model and are not predictions for Mn2Au: well below the ordering temperature, classical statistics overstates thermal disorder, while mean-field theory leaves out the disorder due to long spin waves.

A hard axis normal to the wall's plane of rotation adds $\tfrac12\mu B_hm^2$ to the canting energy $\mu B_Em^2$, so in the equation for this planar wall $c$ is multiplied by $\sqrt{1+B_h/2B_E}$. For a rough $B_h=5$ T the increase is 0.1%. The lattice measure above is $4\times10^{-4}$ at 20 mT.

Heating limits how long the current can flow. With a rough 2 mT of Néel field per $10^7$ A/cm², 20 mT needs $10^8$ A/cm², a very high current density. For a rough resistivity of 20 μΩ cm and heat capacity of 3 J/(cm³ K), the metal warms by 67 K per nanosecond without cooling. Crossing 1 μm takes 47 ps and costs about 3 K, so under these assumptions such speeds call for short pulses.

## Computed results

```
SPIN-CHAIN TESTS (units: gyro = BE = d = 1)
BK/BE = 0.00125, damping = 0.010, rest width = 20.0 spacings
Bs/BK = 0.2: v/c chain 0.4470, theory 0.4472
  width/rest width: chain 0.8939, sqrt(1-v^2/c^2) from chain speed 0.8946
  peak canting: chain 0.01252, theory 0.01250; profile misfit 0.0004
  energy/rest energy: chain 1.1180, theory 1.1180
  momentum at time 1/Gamma: chain 0.03157, theory 0.03161
Bs/BK = 0.4: v/c chain 0.7062, theory 0.7071
  width/rest width: chain 0.7062, sqrt(1-v^2/c^2) from chain speed 0.7081
  peak canting: chain 0.02508, theory 0.02500; profile misfit 0.0013
  energy/rest energy: chain 1.4144, theory 1.4142
  momentum at time 1/Gamma: chain 0.06312, theory 0.06321
Bs/BK = 0.6: v/c chain 0.8299, theory 0.8321
  width/rest width: chain 0.5533, sqrt(1-v^2/c^2) from chain speed 0.5579
  peak canting: chain 0.03788, theory 0.03750; profile misfit 0.0038
  energy/rest energy: chain 1.8039, theory 1.8028
  momentum at time 1/Gamma: chain 0.09463, theory 0.09482
spin-wave gap: chain 0.05002, theory 0.05000
spin wave at k = 0.1571: chain 0.16424, theory 0.16485
opposed domain growth rate: Bs/BK = 0.9: -0.01000; 1.1: 0.00871 (theory 0.00871)
gap with hard-axis field 0.2 BE: chain 0.05246, theory 0.05244
EXAMPLE (rough inputs, regime of Mn2Au)
BE = 1000 T, BK = 50 mT, d = 0.17 nm, damping = 0.002, moment = 4 Bohr magnetons
gyromagnetic ratio = 1.7609e+11 rad/(s T)
limiting speed c = 29.93 km/s
rest width = 17.00 nm
spin-wave gap frequency = 280.2 GHz
momentum relaxation time 1/Gamma = 1.42 ps
rest energy per atomic chain = 2.315 meV
upper bound on u/c from Bs < BK: 2.50
Bs = 5 mT: u = 7.48 km/s, v = 7.26 km/s, v/c = 0.243
  width = 16.49 nm, peak canting = 0.00125, energy = 2.387 meV per chain
Bs = 10 mT: u = 14.97 km/s, v = 13.39 km/s, v/c = 0.447
  width = 15.21 nm, peak canting = 0.00250, energy = 2.589 meV per chain
Bs = 20 mT: u = 29.93 km/s, v = 21.17 km/s, v/c = 0.707
  width = 12.02 nm, peak canting = 0.00500, energy = 3.274 meV per chain
Bs = 40 mT: u = 59.87 km/s, v = 26.77 km/s, v/c = 0.894
  width = 7.60 nm, peak canting = 0.01000, energy = 5.177 meV per chain
NEGLECTED EFFECTS (wall at Bs = 20 mT where a wall is meant)
classical mean-field ordering temperature = 896 K
ordered fraction at 300 K = 0.872 (c scales by this), anisotropy energy factor = 0.665
rest-width factor at 300 K = 1.069
lattice correction (d/width)^2/(1-v^2/c^2) = 4.0e-04
hard-axis field 5 T (rough) raises c by 0.125 percent
rough transport inputs: 2.0 mT per 1e7 A/cm2, 20 uohm cm, 3 J/(cm3 K)
current density = 1.0e+08 A/cm2, heating without cooling = 66.7 K/ns
time to cross 1 um = 47.2 ps, temperature rise = 3.15 K
```
